# Recoil Drift and the Stability of Ion-Bombarded Surfaces: a numerical check

```python
"""
Result under test: recoil drift on an ion-bombarded surface h(x,y,t) gives
    dh/dt = C0 * (cos(2 theta) h_xx + cos(theta)^2 h_yy),  C0 = J*Omega*N*d.
theta: incidence angle from the mean normal; x: projected beam direction.
J: ion flux normal to the beam; Omega: atomic volume; N: recoils per ion;
d: mean recoil displacement along the beam. Positive coefficients smooth.
Only the tangential part of the displacement carries material.
Lengths are in nm and times in s unless a name says otherwise.
The parameters are rough typical values for ion polishing near 1 keV.
"""
import numpy as np
from scipy.constants import e as charge
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import norm

current_mA_cm2 = 0.1
flux_cm2 = current_mA_cm2 * 1e-3 / charge
J = flux_cm2 * 1e-14
Omega = 0.02
N = 25
d = 0.4
C0 = J * Omega * N * d
wavelength = 50.0
k = 2 * np.pi / wavelength
duration = 60.0

# Gaussian energy deposit: mean depth along beam, width, normal-incidence yield
depth, width, yield0 = 2.4, 1.2, 1.0
# Damaged layer: thickness, viscosity, compressive stress, surface tension
H, viscosity_Pa_s, stress_Pa, tension_N_m = 3.0, 3e9, 1e9, 1.0
strain_rate = stress_Pa / (6 * viscosity_Pa_s)
capillary_speed = tension_N_m / viscosity_Pa_s * 1e9


def hop_coefficient(theta, psi=0.0, project=True, factor=None):
    """Trace ions to a ripple, move atoms by finite hops, count the change.

    psi is the angle between the ripple wavevector and x."""
    amplitude, count = 0.01, 4000
    start = np.arange(count) * wavelength / count
    s = start.copy()
    for _ in range(60):
        s = start - amplitude * np.cos(k * s) * np.tan(theta) * np.cos(psi)
    slope = -amplitude * k * np.sin(k * s)
    root = np.sqrt(1 + slope**2)
    normal_x = -slope * np.cos(psi) / root
    normal_y = -slope * np.sin(psi) / root
    cos_local = np.cos(theta) / root - normal_x * np.sin(theta)
    move_x = np.full(count, np.sin(theta))
    move_y = np.zeros(count)
    if project:
        move_x = move_x + cos_local * normal_x
        move_y = move_y + cos_local * normal_y
    weight = 1.0
    if factor is not None:
        weight = factor(np.arccos(np.clip(cos_local, -1, 1)))
    landed = s + d * (move_x * np.cos(psi) + move_y * np.sin(psi))
    change = 2 * np.mean(weight * (np.cos(k * landed) - np.cos(k * s)))
    growth = J * np.cos(theta) * N * Omega * change / amplitude
    return -growth / k**2


def inside_fraction(theta):
    return norm.cdf(depth * np.cos(theta) / width)


def escape_coefficient(theta):
    """C0 times the angle derivative of g*sin*cos for g = inside_fraction."""
    slope = -norm.pdf(depth * np.cos(theta) / width) * depth * np.sin(theta) / width
    return C0 * (np.cos(2 * theta) * inside_fraction(theta)
                 + 0.5 * np.sin(2 * theta) * slope)


def sputter_yield(theta):
    return yield0 * np.exp(depth**2 * np.sin(theta)**2 / (2 * width**2))


def sputter_coefficient(theta):
    s, c = np.sin(theta), np.cos(theta)
    recession = J * Omega * sputter_yield(theta) * c
    bracket = -depth * s**2 / c + 0.5 * depth * c * (1 + (depth * s / width)**2)
    return -recession * bracket


def recession_quadrature(theta, curvature):
    """Erosion at the origin of z = curvature*x^2/2 from all ion impacts."""
    def raw(angle, bend):
        s, c = np.sin(angle), np.cos(angle)

        def density(x):
            r2 = (x + depth * s)**2 + (bend * x**2 / 2 - depth * c)**2
            return (c + bend * x * s) * np.exp(-r2 / (2 * width**2))
        middle = -depth * s
        return quad(density, middle - 9 * width, middle + 9 * width,
                    epsabs=1e-13, epsrel=1e-12, limit=200)[0]
    return J * Omega * yield0 * raw(theta, curvature) / raw(0.0, 0.0)


def stokes_decay(theta, wave, strain, cap_speed):
    """Decay rate of a ripple on a viscous layer whose base follows the top.

    Vertical velocity is a sum of exp(+-wave*z) and z*exp(+-wave*z)."""
    def row(order, z):
        values = []
        for q in (wave, -wave):
            ez = np.exp(q * z)
            values.append(q**order * ez)
            values.append(q**order * z * ez + order * q**(order - 1) * ez)
        return np.array(values)
    shear = 6 * strain * np.sin(theta) * np.cos(theta)
    matrix = np.array([
        row(0, -H),
        row(1, -H),
        row(2, 0.0) + wave**2 * row(0, 0.0),
        3 * row(1, 0.0) - row(3, 0.0) / wave**2])
    right = np.array([0, 1j * shear * wave,
                      -6 * strain * np.cos(2 * theta) * wave**2,
                      -cap_speed * wave**2], dtype=complex)
    solution = np.linalg.solve(matrix.astype(complex), right)
    growth = row(0, 0.0) @ solution - 1j * wave * shear * H
    return -growth.real


# Recoil drift: ripples along, across and oblique to the projected beam
for degrees in (0, 20, 30, 45, 60, 75):
    t = np.radians(degrees)
    for psi in np.radians([0, 35, 90]):
        expected = C0 * (np.cos(2 * t) * np.cos(psi)**2
                         + np.cos(t)**2 * np.sin(psi)**2)
        assert abs(hop_coefficient(t, psi) - expected) < 2e-3 * C0
    # Without tangential projection the sign change disappears
    assert abs(hop_coefficient(t, project=False) + C0 * np.sin(t)**2) < 2e-3 * C0
    # Recoil number that varies with the local incidence angle
    counted = hop_coefficient(t, factor=inside_fraction)
    assert abs(counted - escape_coefficient(t)) < 2e-3 * C0

hop_threshold = np.degrees(brentq(hop_coefficient, np.radians(30), np.radians(60)))
assert abs(hop_threshold - 45) < 0.05

# Fraction of the deposit inside the solid, by a sum over the deposit
grid = np.linspace(-6, 6, 1201)
along, across = np.meshgrid(grid, grid, indexing="ij")
mass = np.exp(-(along**2 + across**2) / 2)
for degrees in (20, 40, 65):
    t = np.radians(degrees)
    below = (depth + width * along) * np.cos(t) - width * across * np.sin(t) > 0
    assert abs(mass[below].sum() / mass.sum() - inside_fraction(t)) < 2e-3

# Sputtering: flat yield and curvature response from quadrature
for degrees in (0, 30, 45, 60):
    t = np.radians(degrees)
    flat = J * Omega * sputter_yield(t) * np.cos(t)
    assert abs(recession_quadrature(t, 0.0) / flat - 1) < 1e-7
    step = 1e-4
    response = (recession_quadrature(t, step)
                - recession_quadrature(t, -step)) / (2 * step)
    assert abs(-response - sputter_coefficient(t)) < 1e-4 * C0

# Viscous layer: long-wave stress law and capillary law from the Stokes problem
stress_coefficient = stress_Pa * H**2 / (2 * viscosity_Pa_s)
long_wave = 0.02 / H
for degrees in (0, 30, 45, 60):
    t = np.radians(degrees)
    solved = stokes_decay(t, long_wave, strain_rate, 0.0) / long_wave**2
    assert abs(solved - stress_coefficient * np.cos(2 * t)) < 2e-3 * stress_coefficient
capillary_coefficient = capillary_speed * H**3 / 3
solved = stokes_decay(0.0, long_wave, 0.0, capillary_speed) / long_wave**4
assert abs(solved / capillary_coefficient - 1) < 5e-3


def threshold(function):
    return np.degrees(brentq(function, np.radians(20), np.radians(60)))


only_escape = threshold(escape_coefficient)
only_sputter = threshold(lambda t: C0 * np.cos(2 * t) + sputter_coefficient(t))
both = threshold(lambda t: escape_coefficient(t) + sputter_coefficient(t))
with_stress = threshold(lambda t: escape_coefficient(t) + sputter_coefficient(t)
                        + stress_coefficient * np.cos(2 * t))

print("INPUTS (rough typical values, ion polishing near 1 keV)")
print(f"beam current density = {current_mA_cm2:.2f} mA/cm2")
print(f"ion flux J = {flux_cm2:.3e} ions/(cm2 s) = {J:.3f} ions/(nm2 s)")
print(f"atomic volume = {Omega:.3f} nm3; recoils per ion = {N}")
print(f"mean recoil displacement = {d:.2f} nm; N*d = {N*d:.1f} nm")
print(f"ripple wavelength = {wavelength:.1f} nm; k = {k:.4f} 1/nm")
print(f"exposure = {duration:.0f} s; fluence = {flux_cm2*duration:.3e} ions/cm2")
print("RECOIL DRIFT ALONE")
print(f"C0 = {C0:.4f} nm2/s = {C0*1e-14:.3e} cm2/s")
for degrees in (30, 45, 60):
    t = np.radians(degrees)
    sx = C0 * np.cos(2 * t) + 0.0
    sx = 0.0 if abs(sx) < 1e-12 else sx
    sy = C0 * np.cos(t)**2
    print(f"{degrees} deg: x coefficient = {sx:.4f}, y coefficient = {sy:.4f} nm2/s")
    print(f"  x decay rate = {sx*k*k:.5f} 1/s; "
          f"amplitude factor = {np.exp(-sx*k*k*duration):.3f}")
    print(f"  x coefficient from counted hops = {hop_coefficient(t):.4f} nm2/s")
print(f"sign change from counted hops = {hop_threshold:.2f} deg")
no_projection = hop_coefficient(np.radians(30), project=False)
print(f"30 deg, no tangential projection: x coefficient = {no_projection:.4f} nm2/s")
print("NEGLECTED EFFECTS")
print(f"deposit depth = {depth:.1f} nm; width = {width:.1f} nm; "
      f"normal yield = {yield0:.1f} atoms/ion")
for degrees in (30, 45, 60):
    t = np.radians(degrees)
    print(f"{degrees} deg: inside fraction = {inside_fraction(t):.3f}; "
          f"yield = {sputter_yield(t):.2f} atoms/ion")
    print(f"  drift with escape = {escape_coefficient(t):.4f} nm2/s; "
          f"sputter term = {sputter_coefficient(t):.4f} nm2/s")
print(f"layer thickness = {H:.1f} nm; viscosity = {viscosity_Pa_s:.1e} Pa s")
print(f"stress = {stress_Pa/1e9:.1f} GPa; surface tension = {tension_N_m:.1f} N/m")
print(f"anisotropic strain rate A = {strain_rate:.4f} 1/s")
print(f"stress-flow coefficient, long wave, 0 deg = {stress_coefficient:.3f} nm2/s")
print(f"stress-flow / recoil-drift ratio, long wave = {stress_coefficient/C0:.3f}")
finite_stress = stokes_decay(0.0, k, strain_rate, 0.0) / k**2
print(f"stress-flow coefficient at 50 nm, 0 deg = {finite_stress:.3f} nm2/s")
finite_cap = stokes_decay(0.0, k, 0.0, capillary_speed)
print(f"capillary coefficient, thin layer = {capillary_coefficient:.3f} nm4/s")
print(f"capillary decay rate at 50 nm, full Stokes = {finite_cap:.6f} 1/s")
print(f"capillary / recoil-drift rate at 0 deg = {finite_cap/(C0*k*k):.4f}")
print(f"finite-depth estimate (k*depth)^2/2 = {(k*depth)**2/2:.4f}")
print(f"retained-ion upper bound depth/(N*d) = {depth/(N*d):.3f}")
print("LOWEST SIGN-CHANGE ANGLE OF THE LONG-WAVE X COEFFICIENT")
print(f"drift with recoil escape = {only_escape:.2f} deg")
print(f"constant drift plus sputtering = {only_sputter:.2f} deg")
print(f"drift with escape plus sputtering = {both:.2f} deg")
print(f"the same plus stress flow (constant A, base directly below top) = {with_stress:.2f} deg")
print("finished without a failed check")
```

Running it gives:

```
INPUTS (rough typical values, ion polishing near 1 keV)
beam current density = 0.10 mA/cm2
ion flux J = 6.242e+14 ions/(cm2 s) = 6.242 ions/(nm2 s)
atomic volume = 0.020 nm3; recoils per ion = 25
mean recoil displacement = 0.40 nm; N*d = 10.0 nm
ripple wavelength = 50.0 nm; k = 0.1257 1/nm
exposure = 60 s; fluence = 3.745e+16 ions/cm2
RECOIL DRIFT ALONE
C0 = 1.2483 nm2/s = 1.248e-14 cm2/s
30 deg: x coefficient = 0.6242, y coefficient = 0.9362 nm2/s
  x decay rate = 0.00986 1/s; amplitude factor = 0.554
  x coefficient from counted hops = 0.6239 nm2/s
45 deg: x coefficient = 0.0000, y coefficient = 0.6242 nm2/s
  x decay rate = 0.00000 1/s; amplitude factor = 1.000
  x coefficient from counted hops = -0.0003 nm2/s
60 deg: x coefficient = -0.6242, y coefficient = 0.3121 nm2/s
  x decay rate = -0.00986 1/s; amplitude factor = 1.806
  x coefficient from counted hops = -0.6242 nm2/s
sign change from counted hops = 44.99 deg
30 deg, no tangential projection: x coefficient = -0.3120 nm2/s
NEGLECTED EFFECTS
deposit depth = 2.4 nm; width = 1.2 nm; normal yield = 1.0 atoms/ion
30 deg: inside fraction = 0.958; yield = 1.65 atoms/ion
  drift with escape = 0.5501 nm2/s; sputter term = -0.2470 nm2/s
45 deg: inside fraction = 0.921; yield = 2.72 atoms/ion
  drift with escape = -0.1295 nm2/s; sputter term = -0.2036 nm2/s
60 deg: inside fraction = 0.841; yield = 4.48 atoms/ion
  drift with escape = -0.7517 nm2/s; sputter term = 0.3357 nm2/s
layer thickness = 3.0 nm; viscosity = 3.0e+09 Pa s
stress = 1.0 GPa; surface tension = 1.0 N/m
anisotropic strain rate A = 0.0556 1/s
stress-flow coefficient, long wave, 0 deg = 1.500 nm2/s
stress-flow / recoil-drift ratio, long wave = 1.202
stress-flow coefficient at 50 nm, 0 deg = 1.162 nm2/s
capillary coefficient, thin layer = 3.000 nm4/s
capillary decay rate at 50 nm, full Stokes = 0.000596 1/s
capillary / recoil-drift rate at 0 deg = 0.0302
finite-depth estimate (k*depth)^2/2 = 0.0455
retained-ion upper bound depth/(N*d) = 0.240
LOWEST SIGN-CHANGE ANGLE OF THE LONG-WAVE X COEFFICIENT
drift with recoil escape = 42.25 deg
constant drift plus sputtering = 39.14 deg
drift with escape plus sputtering = 36.68 deg
the same plus stress flow (constant A, base directly below top) = 41.25 deg
finished without a failed check
```
